# When an NMR powder average may use a hemisphere or an octant: a program that tests the result

```python
# Result under test: when an NMR powder average may use part of the sphere.
# Static, first-order spectra: a hemisphere always suffices, an octant if all
# tensors share their principal axes. Under magic-angle spinning this survives
# for a gamma-averaged free decay but fails for an unsynchronised Hahn echo.
# Symbols: n = field direction (static) or rotor axis (spinning) in the crystal
# frame; A = shift tensor, D = dipolar tensor, both as energies in eV;
# b = dipolar energy, u = dipolar axis; lines of spin I at n.A.n +- n.D.n.
# Times are in hbar/eV, so that energy * time is a phase in radians.
import numpy as np
from scipy import constants

PI = np.pi
rng = np.random.default_rng(7)
unit = 1e-11
principal = np.array([-4.0, -1.0, 5.0]) * unit
b = 4.0 * unit
A = np.diag(principal)
time = 5e10
to_khz = constants.e / constants.h / 1e3


def dipolar(axis):
    axis = np.array(axis, float) / np.linalg.norm(axis)
    return b * (3 * np.outer(axis, axis) - np.eye(3)) / 2


D_tilted = dipolar([1, 1, 1])
D_shared = dipolar([0, 0, 1])
D_one_axis = dipolar([1, 0, 1])


def grid(beta0, beta1, alpha0, alpha1):
    """Gauss product rule on a rectangle of polar angles; weights sum to 1."""
    def rule(lo, hi):
        count = int(round(20 * (hi - lo) / (PI / 2)))
        x, w = np.polynomial.legendre.leggauss(count)
        return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2
    be, wb = rule(beta0, beta1)
    al, wa = rule(alpha0, alpha1)
    area = (np.cos(beta0) - np.cos(beta1)) * (alpha1 - alpha0)
    weight = np.outer(wb * np.sin(be), wa).ravel() / area
    return np.repeat(be, len(al)), np.tile(al, len(be)), weight


def direction(beta, alpha):
    return np.stack([np.sin(beta) * np.cos(alpha),
                     np.sin(beta) * np.sin(alpha), np.cos(beta)], axis=-1)


def form(M, n):
    return ((n @ M) * n).sum(-1)


sphere = grid(0, PI, 0, 2 * PI)
hemisphere = grid(0, PI / 2, 0, 2 * PI)
side_hemisphere = grid(0, PI, -PI / 2, PI / 2)
octant = grid(0, PI / 2, 0, PI / 2)
quarter_yz = grid(0, PI / 2, 0, PI)
quarter_xz = grid(0, PI / 2, -PI / 2, PI / 2)


def mean(M, g, power=1):
    return g[2] @ form(M, direction(g[0], g[1])) ** power


def decay(shift, dip, g):
    n = direction(g[0], g[1])
    return g[2] @ (np.exp(-1j * form(shift, n) * time)
                   * np.cos(form(dip, n) * time))


def branch_decay(M, g):
    return g[2] @ np.exp(-1j * form(M, direction(g[0], g[1])) * time)


# Line positions from the untruncated two-spin Hamiltonian in a strong field.
pauli = [np.array([[0, 1], [1, 0]], complex) / 2,
         np.array([[0, -1j], [1j, 0]]) / 2, np.diag([0.5, -0.5]).astype(complex)]
spin_I = [np.kron(s, np.eye(2)) for s in pauli]
spin_S = [np.kron(np.eye(2), s) for s in pauli]
larmor_I, larmor_S = 1e-6 / unit, 2.5e-7 / unit
line_error = 0.0
for _ in range(12):
    R = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    R *= np.sign(np.linalg.det(R))
    A_lab, D_lab = R @ A @ R.T / unit, R @ D_tilted @ R.T / unit
    H = larmor_I * spin_I[2] + larmor_S * spin_S[2]
    for i in range(3):
        H = H + A_lab[i, 2] * spin_I[i]
        for j in range(3):
            H = H + 2 * D_lab[i, j] * spin_I[i] @ spin_S[j]
    E = np.linalg.eigvalsh(H)
    lines = np.array([E[3] - E[1], E[2] - E[0]]) - larmor_I
    a_n, d_n = form(A, R[2]) / unit, form(D_tilted, R[2]) / unit
    line_error = max(line_error, np.abs(lines - [a_n + d_n, a_n - d_n]).max())
# Second-order shifts are of size energy**2/Larmor, below 2e-3 of the unit.
assert line_error < 2e-3

# Static powder signals on different domains.
s_full = decay(A, D_tilted, sphere)
s_hemi = decay(A, D_tilted, hemisphere)
s_oct = decay(A, D_tilted, octant)
c_full = decay(A, D_shared, sphere)
c_oct = decay(A, D_shared, octant)
assert abs(s_full - s_hemi) < 1e-9
assert abs(s_full - decay(A, D_tilted, side_hemisphere)) < 1e-9
assert abs(c_full - c_oct) < 1e-9
assert abs(s_full - s_oct) > 0.02
M_one = A + D_one_axis
q_full = branch_decay(M_one, sphere)
q_good = branch_decay(M_one, quarter_yz)
q_bad = branch_decay(M_one, quarter_xz)
assert abs(q_full - q_good) < 1e-9
assert abs(q_full - q_bad) > 0.02
# Each branch alone may use an octant of its own principal axes.
for sign in (1, -1):
    M = A + sign * D_tilted
    own = np.diag(np.linalg.eigvalsh(M))
    assert abs(branch_decay(M, sphere) - branch_decay(own, octant)) < 1e-9

# First moments over the four inequivalent octants, for a random tensor.
four = [grid(0, PI / 2, k * PI / 2, (k + 1) * PI / 2) for k in range(4)]
signs = [(1, 1), (-1, 1), (-1, -1), (1, -1)]
S = rng.normal(size=(3, 3))
S = S + S.T
for g, (sx, sy) in zip(four, signs):
    rule = np.trace(S) / 3 + 4 / (3 * PI) * (
        sx * sy * S[0, 1] + sy * S[1, 2] + sx * S[0, 2])
    assert abs(mean(S, g) - rule) < 1e-11
pattern = np.array([[sx * sy, sy, sx] for sx, sy in signs])
assert np.linalg.matrix_rank(pattern) == 3
octant_means = [mean(A + D_tilted, g) for g in four]
shift_plus = octant_means[0]
shift_minus = mean(A - D_tilted, octant)
assert abs(shift_plus / b - 2 / PI) < 1e-11
assert abs(shift_minus / b + 2 / PI) < 1e-11
assert abs(mean(A + D_tilted, sphere)) / b < 1e-11
d2_full = mean(D_tilted, sphere, 2) / b**2
d2_oct = mean(D_tilted, octant, 2) / b**2
assert abs(d2_full - 1 / 5) < 1e-11
assert abs(d2_oct - (1 / 5 + 4 / (5 * PI))) < 1e-11


def rms(g):
    return np.sqrt((mean(A + D_tilted, g, 2) + mean(A - D_tilted, g, 2)) / 2)


# Magic-angle spinning: integrate the energy along the true field path.
cos_m, sin_m = np.sqrt(1 / 3), np.sqrt(2 / 3)
gammas = 2 * PI * np.arange(40) / 40
nodes, node_weights = np.polynomial.legendre.leggauss(12)


def phase(M, beta, alpha, gamma, start, stop, rate):
    beta, alpha = np.atleast_1d(beta), np.atleast_1d(alpha)
    n = direction(beta, alpha)[:, None, None, :]
    e1 = direction(beta + PI / 2, alpha)[:, None, None, :]
    e2 = direction(np.full_like(alpha, PI / 2), alpha + PI / 2)[:, None, None, :]
    t = start + (stop - start) * (nodes + 1) / 2
    phi = (np.atleast_1d(gamma)[:, None] + rate * t)[None, :, :, None]
    field = cos_m * n + sin_m * (e1 * np.cos(phi) + e2 * np.sin(phi))
    return form(M, field) @ node_weights * (stop - start) / 2


def spun_decay(M, beta, alpha, rate, t):
    return np.exp(-1j * phase(M, beta, alpha, gammas, 0, t, rate)).mean(1)


def echo(M, beta, alpha, rate, tau):
    late = phase(M, beta, alpha, gammas, tau, 2 * tau, rate)
    early = phase(M, beta, alpha, gammas, 0, tau, rate)
    return np.exp(-1j * (late - early)).mean(1)


def echo_powder(M, g, rate, tau):
    return g[2] @ echo(M, g[0], g[1], rate, tau)


rate = 1e-10
turn = 2 * PI / 3
tau = turn / rate
M_plus, M_minus = A + D_tilted, A - D_tilted
be, al = 0.8, 0.5
t_spin = 2.5 / rate
# Inversion reverses the path: same phase for a matching starting angle.
gamma_inv = 0.9
p_inv = phase(M_plus, PI - be, al + PI, gamma_inv, 0, t_spin, rate)[0, 0]
p_match = phase(M_plus, be, al, PI - gamma_inv - rate * t_spin,
                0, t_spin, rate)[0, 0]
p_same = phase(M_plus, be, al, gamma_inv, 0, t_spin, rate)[0, 0]
assert abs(p_inv - p_match) < 1e-11
assert abs(p_inv - p_same) > 1e-2
f_n = spun_decay(M_plus, be, al, rate, t_spin)[0]
f_inv = spun_decay(M_plus, PI - be, al + PI, rate, t_spin)[0]
assert abs(f_n - f_inv) < 1e-10
m_full = sphere[2] @ spun_decay(A, sphere[0], sphere[1], rate, t_spin)
m_oct = octant[2] @ spun_decay(A, octant[0], octant[1], rate, t_spin)
assert abs(m_full - m_oct) < 1e-9

# The echo at the inverted axis is the complex conjugate.
e_n = echo(M_plus, be, al, rate, tau)[0]
e_inv = echo(M_plus, PI - be, al + PI, rate, tau)[0]
assert abs(e_n - np.conj(e_inv)) < 1e-10
assert abs(e_n.imag) > 1e-5
e_full = echo_powder(A, sphere, rate, tau)
e_quarter = echo_powder(A, quarter_yz, rate, tau)
e_oct = echo_powder(A, octant, rate, tau)
assert abs(e_full.imag) < 1e-10
assert abs(e_full - e_quarter) < 1e-9
assert abs(e_full.real - e_oct.real) < 1e-9
assert abs(e_oct.imag) > 1e-3


def pair_echo(g, r):
    return (echo_powder(M_plus, g, r, turn / r)
            + echo_powder(M_minus, g, r, turn / r)) / 2


h_full, h_hemi = pair_echo(sphere, rate), pair_echo(hemisphere, rate)
assert abs(h_full.imag) < 1e-10
assert abs(h_hemi.imag) > 1e-4


def triple(M, n):
    return n @ np.cross(M @ n, M @ M @ n)


p1, p2, p3 = principal
differences = (p2 - p1) * (p3 - p1) * (p3 - p2)
pole = np.array([0.0, 0.0, 1.0])
T_pole = (triple(M_plus, pole) + triple(M_minus, pole)) / 2
angular = np.sin(turn / 2)**4 * np.sin(turn)**2


def leading(T_mean, r):
    return -64 / 27 * angular * T_mean / r**3


# Asymptotic test only: 967 kHz, far above real spinning speeds, isolates the
# third-order term. The next one is smaller by a factor of order
# (energy/rate)**2, well within the one per cent tolerance.
fast = 4e-9
fast_oct = echo_powder(A, octant, fast, turn / fast).imag
fast_hemi = pair_echo(hemisphere, fast).imag
lead_oct = leading(differences / (4 * PI), fast)
lead_hemi = leading(-T_pole / 8, fast)
assert abs(fast_oct / lead_oct - 1) < 0.01
assert abs(fast_hemi / lead_hemi - 1) < 0.01


def show(label, value, name=""):
    if np.iscomplexobj(value):
        print(f"{label}: {value.real:.6f} {value.imag:+.6f}i {name}".rstrip())
    else:
        print(f"{label}: {value:.5g} {name}".rstrip())


for k in range(3):
    show(f"shift principal energy {k + 1}", principal[k], "eV")
show("dipolar energy b", b, "eV")
show("b as frequency", b * to_khz, "kHz")
show("Larmor energy of I in truncation test", larmor_I * unit, "eV")
show("Larmor energy of S in truncation test", larmor_S * unit, "eV")
show("largest line error of truncation", line_error * unit, "eV")
show("static signal time", time, "hbar/eV")
show("tilted, sphere signal", s_full)
show("tilted, hemisphere signal", s_hemi)
show("tilted, octant signal", s_oct)
show("shared axes, sphere signal", c_full)
show("shared axes, octant signal", c_oct)
show("one common axis y, plus branch, sphere", q_full)
show("same, quarter y>0 z>0", q_good)
show("same, quarter x>0 z>0", q_bad)
for k in range(4):
    show(f"plus-branch mean, octant signs {signs[k]}, z>0", octant_means[k], "eV")
show("minus-branch mean, first octant", shift_minus, "eV")
show("false plus-branch shift, first octant", shift_plus * to_khz, "kHz")
show("mean d^2/b^2, sphere", d2_full)
show("mean d^2/b^2, first octant", d2_oct)
show("rms width of spectrum, sphere", rms(sphere), "eV")
show("rms width of spectrum, octant", rms(octant), "eV")
show("rms width, sphere", rms(sphere) * to_khz, "kHz")
show("rms width, octant", rms(octant) * to_khz, "kHz")
show("spinning quantum", rate, "eV")
show("spinning frequency", rate * to_khz, "kHz")
show("rotor angle in spinning decay", rate * t_spin, "rad")
show("phase at -n, fixed gamma", p_inv, "rad")
show("phase at n, same gamma", p_same, "rad")
show("phase at n, matched gamma", p_match, "rad")
show("spinning decay, shift only, sphere", m_full)
show("spinning decay, shift only, octant", m_oct)
show("rotor angle per echo delay", turn, "rad")
show("echo, shift only, sphere real part", e_full.real)
show("echo, shift only, quarter y>0 z>0 real part", e_quarter.real)
show("echo, shift only, octant", e_oct)
show("leading imaginary part, octant", leading(differences / (4 * PI), rate))
show("echo, tilted pair, sphere real part", h_full.real)
show("echo, tilted pair, hemisphere", h_hemi)
show("leading imaginary part, hemisphere", leading(-T_pole / 8, rate))
show("fast spinning quantum", fast, "eV")
show("fast octant imaginary part, quadrature", fast_oct)
show("fast octant imaginary part, leading", lead_oct)
show("fast hemisphere imaginary part, quadrature", fast_hemi)
show("fast hemisphere imaginary part, leading", lead_hemi)
print("done: every assertion held")
```

Running it gives:

```
shift principal energy 1: -4e-11 eV
shift principal energy 2: -1e-11 eV
shift principal energy 3: 5e-11 eV
dipolar energy b: 4e-11 eV
b as frequency: 9.672 kHz
Larmor energy of I in truncation test: 1e-06 eV
Larmor energy of S in truncation test: 2.5e-07 eV
largest line error of truncation: 2.1916e-15 eV
static signal time: 5e+10 hbar/eV
tilted, sphere signal: 0.256474 +0.056570i
tilted, hemisphere signal: 0.256474 +0.056570i
tilted, octant signal: 0.010659 +0.043546i
shared axes, sphere signal: 0.435368 +0.131691i
shared axes, octant signal: 0.435368 +0.131691i
one common axis y, plus branch, sphere: 0.205994 +0.217868i
same, quarter y>0 z>0: 0.205994 +0.217868i
same, quarter x>0 z>0: 0.188114 -0.013276i
plus-branch mean, octant signs (1, 1), z>0: 2.5465e-11 eV
plus-branch mean, octant signs (-1, 1), z>0: -8.4883e-12 eV
plus-branch mean, octant signs (-1, -1), z>0: -8.4883e-12 eV
plus-branch mean, octant signs (1, -1), z>0: -8.4883e-12 eV
minus-branch mean, first octant: -2.5465e-11 eV
false plus-branch shift, first octant: 6.1574 kHz
mean d^2/b^2, sphere: 0.2
mean d^2/b^2, first octant: 0.45465
rms width of spectrum, sphere: 2.9665e-11 eV
rms width of spectrum, octant: 3.5881e-11 eV
rms width, sphere: 7.1729 kHz
rms width, octant: 8.676 kHz
spinning quantum: 1e-10 eV
spinning frequency: 24.18 kHz
rotor angle in spinning decay: 2.5 rad
phase at -n, fixed gamma: 0.021832 rad
phase at n, same gamma: 0.60865 rad
phase at n, matched gamma: 0.021832 rad
spinning decay, shift only, sphere: 0.931171 +0.001591i
spinning decay, shift only, octant: 0.931171 +0.001591i
rotor angle per echo delay: 2.0944 rad
echo, shift only, sphere real part: 0.82332
echo, shift only, quarter y>0 z>0 real part: 0.82332
echo, shift only, octant: 0.823319 -0.011898i
leading imaginary part, octant: -0.012892
echo, tilted pair, sphere real part: 0.7328
echo, tilted pair, hemisphere: 0.732800 +0.001383i
leading imaginary part, hemisphere: 0.0015
fast spinning quantum: 4e-09 eV
fast octant imaginary part, quadrature: -2.0142e-07
fast octant imaginary part, leading: -2.0143e-07
fast hemisphere imaginary part, quadrature: 2.3436e-08
fast hemisphere imaginary part, leading: 2.3437e-08
done: every assertion held
```
